**Diffusion over Gaussian barriers: chain, film and network**

The program tests $D=D_0\exp[-\sigma^2/(2k_B^2T^2)]$ for a chain of equal-energy wells, where $\sigma$ is the width of the barrier distribution and $D_0$ is the diffusivity when every barrier equals the mean. It asserts that the lowest Bloch eigenvalues of disordered rings and the full time evolution on a long chain agree with $D=a^2/\langle1/\Gamma\rangle$, where $a$ is the well spacing and $\Gamma$ the hop rate across a bond. Quadrature tests the Gaussian averages and the apparent activation energy. Linear systems test the drift velocity in a field and the mean transit time of a finite film. For the example at 400 K the output gives $D/D_0=0.220$ and $D=2.72\times10^{-15}$ cm²/s. For eight simple cubic networks of $12^3$ equal-energy wells with the same barrier distribution it gives a mean $D/D_0=1.48$, with a standard error of 0.02, so disorder raises the diffusivity on this six-neighbour net. The sign of the effect depends on coordination: in a three-dimensional network with three neighbours per well, the same barriers give $D/D_0\approx0.72$. The remaining lines size the effects of unequal wells, a cut barrier tail, finite thickness, strong field and tunnelling.

## Numerical verification

```python
# Result under test: for a chain of equal-energy wells with Gaussian barriers,
#   D = a^2 / <1/Gamma> = D0 * exp(-sigma^2 / (2 (kB T)^2)),
#   D0 = a^2 * nu * exp(-E0 / (kB T)).
# a: well spacing; Gamma: hop rate across one bond in either direction;
# E0, sigma: mean and width of the barriers; nu: attempt frequency;
# s = sigma/(kB T); r = 1/Gamma. Tests use a = 1 and the rate at E0 = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.stats import norm

rng = np.random.default_rng(2024)
kB = const.k / const.e                     # eV/K

# Model inputs: illustrative values, not fitted to a particular material
E0, sigma = 0.9, 0.06                      # eV
a_nm, nu, T = 0.3, 3.0e12, 400.0           # nm, 1/s, K
film_nm, field_MV = 30.0, 1.0              # nm, MV/cm
breakdown_MV = 5.0                         # MV/cm, rough assumed value
copper_mass_u = 63.5                       # atomic mass units
sigma_well = 0.06                          # eV, assumed for the estimate
a_cm = a_nm * 1e-7
kT = kB * T
s = sigma / kT


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def gaussian_mean(func, low=-12.0, high=12.0):
    """Average over a unit Gaussian, renormalized if it is cut."""
    top = quad(lambda z: func(z) * norm.pdf(z), low, high,
               epsabs=1e-12, epsrel=1e-10, limit=300)[0]
    return top / (norm.cdf(high) - norm.cdf(low))


def diffusivity(temp):
    """Derived formula, cm^2/s."""
    e = kB * temp
    return a_cm**2 * nu * np.exp(-E0 / e - sigma**2 / (2 * e**2))


def diffusivity_quad(temp):
    """Harmonic average by quadrature, cm^2/s."""
    e = kB * temp
    mean_r = gaussian_mean(lambda z: np.exp(sigma * z / e))
    return a_cm**2 * nu * np.exp(-E0 / e) / mean_r


# Gaussian averages and the temperature dependence
for temp in (300.0, 400.0, 500.0, 600.0):
    assert close(diffusivity_quad(temp), diffusivity(temp), 1e-7)
mean_rate = gaussian_mean(lambda z: np.exp(-s * z))
assert close(mean_rate, np.exp(s**2 / 2), 1e-7)
peak = minimize_scalar(lambda z: -(s * z + norm.logpdf(z)),
                       bounds=(-8, 8), method="bounded").x
E_apparent = E0 + sigma**2 / kT
assert close(E0 + sigma * peak, E_apparent, 1e-5)
dT = 0.5
slope = -(np.log(diffusivity_quad(T + dT) / diffusivity_quad(T - dT))
          / (1 / (kB * (T + dT)) - 1 / (kB * (T - dT))))
assert close(slope, E_apparent, 1e-4)


# Diffusivity from the lowest Bloch eigenvalue of a periodic ring
def bloch_diffusivity(saddle, well, phase=0.05):
    n = len(saddle)
    H = np.zeros((n, n), dtype=complex)
    for i in range(n):
        j = (i + 1) % n
        H[i, i] += np.exp(well[i] - saddle[i])
        H[j, j] += np.exp(well[j] - saddle[i])
        hop = np.exp((well[i] + well[j]) / 2 - saddle[i])
        twist = np.exp(1j * phase) if j == 0 else 1.0
        H[i, j] -= hop * twist
        H[j, i] -= hop * np.conj(twist)
    return np.linalg.eigvalsh(H)[0] * (n / phase)**2


for trial in range(5):
    S = s * rng.normal(size=30)
    assert close(bloch_diffusivity(S, np.zeros(30)),
                 1 / np.mean(np.exp(S)), 3e-3)
    S, w = 1.2 * rng.normal(size=(2, 30))
    assert close(bloch_diffusivity(S, w),
                 1 / (np.mean(np.exp(S)) * np.mean(np.exp(-w))), 3e-3)
# Gaussian quantiles in random order: finite sampling of the tail sets 2 %
quantiles = norm.ppf((np.arange(400) + 0.5) / 400)
ring_D = bloch_diffusivity(rng.permutation(quantiles), np.zeros(400), 0.1)
assert close(ring_D, np.exp(-0.5), 0.02)

# Full time evolution on a long chain with a repeated disordered cell
cell, copies = 12, 41
r_cell = np.exp(s * rng.normal(size=cell))
r_chain = np.tile(r_cell, copies)[:-1]
size = cell * copies
rates = 1 / r_chain
W = np.diag(rates, 1) + np.diag(rates, -1)
W -= np.diag(W.sum(axis=0))
eigval, eigvec = np.linalg.eigh(W)
starts = np.arange(cell) + cell * (copies // 2)
position = np.arange(size, dtype=float)
stretched = np.concatenate(([0.0], np.cumsum(r_chain))) / r_cell.mean()


def mean_square(coordinate, time):
    prob = (eigvec * np.exp(eigval * time)) @ eigvec[starts].T
    shift = coordinate[:, None] - coordinate[starts][None, :]
    return np.sum(prob * shift**2) / cell


D_cell = 1 / r_cell.mean()
for time in (0.3, 10.0, 300 / D_cell):
    assert close(mean_square(stretched, time), 2 * D_cell * time, 1e-5)
t_short = 1e-3 / rates.max()
assert close(mean_square(position, t_short) / (2 * t_short),
             np.mean(1 / r_cell), 1e-2)
t1, t2 = 300 / D_cell, 600 / D_cell
late = (mean_square(position, t2) - mean_square(position, t1)) / (2*(t2-t1))
assert close(late, D_cell, 1e-4)

# Drift in a field from the stationary state of a disordered ring
f = field_MV * 1e6 * a_cm / kT             # field energy per spacing / kT


def ring_drift(r, bias):
    n = len(r)
    M = np.zeros((n, n))
    for i in range(n):
        j = (i + 1) % n
        forward, backward = np.exp(bias/2) / r[i], np.exp(-bias/2) / r[i]
        M[j, i] += forward
        M[i, i] -= forward
        M[i, j] += backward
        M[j, j] -= backward
    M[-1] = 1.0
    rhs = np.zeros(n)
    rhs[-1] = 1.0
    p = np.linalg.solve(M, rhs)
    return np.sum(p*np.exp(bias/2)/r - np.roll(p, -1)*np.exp(-bias/2)/r)


r_test = np.exp(s * rng.normal(size=50))
for bias in (0.01, f, 3.0):
    assert close(ring_drift(r_test, bias),
                 2 * np.sinh(bias / 2) / r_test.mean(), 1e-7)
assert close(ring_drift(r_test, 0.01) / 0.01, 1 / r_test.mean(), 1e-4)

# First passage through a finite film: reflecting entry, absorbing exit
n_test = 30
r_test = np.exp(s * rng.normal(size=n_test))
A = np.zeros((n_test, n_test))
for i in range(n_test):
    A[i, i] += 1 / r_test[i]
    if i + 1 < n_test:
        A[i + 1, i + 1] += 1 / r_test[i]
        A[i, i + 1] = A[i + 1, i] = -1 / r_test[i]
passage = np.linalg.solve(A, np.ones(n_test))[0]
assert close(passage, np.sum(np.arange(1, n_test + 1) * r_test), 1e-8)

N = int(round(film_nm / a_nm))
k = np.arange(1, N + 1)


def transit_spread(width):
    return np.sqrt((np.exp(width**2) - 1) * np.sum(k**2)) / np.sum(k)


sample = np.exp(0.5 * rng.normal(size=(40000, N))) @ k
assert close(sample.std() / sample.mean(), transit_spread(0.5), 0.03)
var_r = (gaussian_mean(lambda z: np.exp(2 * s * z))
         / gaussian_mean(lambda z: np.exp(s * z))**2 - 1)
assert close(var_r, np.exp(s**2) - 1, 1e-6)
transit = np.exp(s * rng.normal(size=(20000, N))) @ k
transit /= np.sum(k) * np.exp(s**2 / 2)
low10, median, high90 = np.percentile(transit, [10, 50, 90])
assert median < 1.0


# Diffusivity of a periodic network, from its resistor equations
def network_diffusivity(g):
    shape = g.shape[1:]
    index = np.arange(np.prod(shape)).reshape(shape)
    rows, cols, vals = [], [], []
    for axis in range(3):
        i = index.ravel()
        j = np.roll(index, -1, axis).ravel()
        c = g[axis].ravel()
        rows += [i, j, i, j]
        cols += [i, j, j, i]
        vals += [c, c, -c, -c]
    n = index.size
    L = coo_matrix((np.concatenate(vals),
                    (np.concatenate(rows), np.concatenate(cols))),
                   shape=(n, n)).tocsc()
    gx = g[0].ravel()
    j = np.roll(index, -1, 0).ravel()
    source = gx.copy()
    np.add.at(source, j, -gx)
    phi = np.zeros(n)
    phi[1:] = spsolve(L[1:, 1:], source[1:])
    return np.mean(gx * (1 + phi[j] - phi))


g_line = np.exp(-s * rng.normal(size=(3, 60, 1, 1)))
assert close(network_diffusivity(g_line), 1 / np.mean(1 / g_line[0]), 1e-7)
edge, D3 = 12, []
for trial in range(8):
    g = np.exp(-s * rng.normal(size=(3, edge, edge, edge)))
    value = network_diffusivity(g)
    assert 1 / np.mean(1 / g[0]) < value < np.mean(g[0])
    D3.append(value)
D3_mean = np.mean(D3)
D3_error = np.std(D3, ddof=1) / np.sqrt(len(D3))
assert D3_mean - 3 * D3_error > 1.0        # disorder raises D on this cubic net

# Tunnelling through a parabolic top; curvature from a cosine barrier
mass = copper_mass_u * const.atomic_mass
a_m = a_nm * 1e-9


def cosine_barrier(x):
    return E0 * const.e / 2 * (1 - np.cos(2 * np.pi * x / a_m))


dx = 1e-3 * a_m
curvature = -(cosine_barrier(a_m/2 + dx) - 2*cosine_barrier(a_m/2)
              + cosine_barrier(a_m/2 - dx)) / dx**2
omega = np.sqrt(2 * np.pi**2 * E0 * const.e / (mass * a_m**2))
assert close(np.sqrt(curvature / mass), omega, 1e-4)
u = const.hbar * omega / (const.k * T)
tunnel = quad(lambda y: np.exp(-y - np.logaddexp(0, -2*np.pi*y/u)),
              -20, 40, points=[-1, 0, 1], limit=400)[0]
assert close(tunnel, (u / 2) / np.sin(u / 2), 1e-6)

# Worked example
D0 = a_cm**2 * nu * np.exp(-E0 / kT)
D = diffusivity(T)
factor = D / D0
velocity = 2 * D / a_cm * np.sinh(f / 2)   # cm/s
mean_transit = np.sum(k) * a_cm**2 / D     # s
share = quad(lambda z: np.exp(s*z) * norm.pdf(z), 1, 12)[0] / np.exp(s**2/2)
cut_factor = 1 / gaussian_mean(lambda z: np.exp(s * z), -2, 2)
well_factor = 1 / gaussian_mean(lambda z: np.exp(-sigma_well * z / kT))
assert close(well_factor, np.exp(-sigma_well**2 / (2 * kT**2)), 1e-7)
hot = np.array([500.0, 600.0])
line = np.polyfit(1 / hot, np.log(diffusivity(hot)), 1)
extrapolated = np.exp(np.polyval(line, 1 / T))
assert extrapolated > D
bonds_10pct = (np.exp(s**2) - 1) / 0.1**2

print(f"mean barrier E0 = {E0:.2f} eV")
print(f"barrier width sigma = {sigma:.3f} eV")
print(f"well spacing a = {a_nm:.2f} nm")
print(f"attempt frequency nu = {nu:.1e} 1/s")
print(f"temperature T = {T:.0f} K")
print(f"thermal energy kB T = {kT:.5f} eV")
print(f"s = sigma/(kB T) = {s:.4f}")
print(f"E0/(kB T) = {E0/kT:.2f}")
print(f"uniform-barrier D0 = {D0:.3e} cm^2/s")
print(f"long-time factor D/D0 = {factor:.4f}")
print(f"long-time D = {D:.3e} cm^2/s")
print(f"long-time D = {D*1e16:.2f} angstrom^2/s")
print(f"initial factor <Gamma>/Gamma0 = {mean_rate:.3f}")
print(f"apparent activation energy = {E_apparent:.4f} eV")
print(f"share of <r> from E > E0+sigma = {share:.3f}")
print(f"probability of negative barrier = {norm.cdf(-E0/sigma):.1e}")
for temp in (300.0, 400.0, 500.0, 600.0):
    reduction = np.exp(-sigma**2 / (2 * (kB * temp)**2))
    print(f"T={temp:.0f} K: D/D0={reduction:.4f}, "
          f"D={diffusivity(temp):.3e} cm^2/s")
print(f"500-600 K line at {T:.0f} K / true D = {extrapolated/D:.3f}")
print(f"field = {field_MV:.1f} MV/cm")
print(f"field energy per spacing = {f*kT:.4f} eV")
print(f"f = field energy/(kB T) = {f:.4f}")
print(f"low-field mobility = {D/kT:.3e} cm^2/Vs")
print(f"drift velocity = {velocity*1e7:.4f} nm/s")
print(f"nonlinear field factor = {np.sinh(f/2)/(f/2):.4f}")
print(f"film thickness = {film_nm:.0f} nm")
print(f"bonds across film = {N}")
print(f"mean zero-field transit time = {mean_transit:.3e} s")
print(f"relative spread of transit = {transit_spread(s):.3f}")
print(f"median transit/mean = {median:.3f}")
print(f"10th percentile/mean = {low10:.3f}")
print(f"90th percentile/mean = {high90:.3f}")
print(f"bonds for 10% spread of mean r = {bonds_10pct:.0f}")
print(f"length of those bonds = {bonds_10pct*a_nm:.0f} nm")
print(f"3D network edge = {edge} wells, samples = {len(D3)}")
print(f"3D network D/D0 = {D3_mean:.3f}")
print(f"standard error of 3D D/D0 = {D3_error:.3f}")
print(f"assumed well-energy width = {sigma_well:.3f} eV")
print(f"extra factor from well disorder = {well_factor:.4f}")
print(f"1D D/D0, barriers cut at +-2 sigma = {cut_factor:.4f}")
print(f"copper mass = {copper_mass_u:.1f} u")
print(f"cosine-barrier frequency = {omega/(2*np.pi):.3e} 1/s")
print(f"hbar omega at barrier top = {u*kT:.5f} eV")
print(f"tunnelling rate factor = {tunnel:.5f}")
print(f"rough breakdown field = {breakdown_MV:.1f} MV/cm")
print(f"field/breakdown field = {field_MV/breakdown_MV:.2f}")
print("no test failed")
```

Running it gives:

```
mean barrier E0 = 0.90 eV
barrier width sigma = 0.060 eV
well spacing a = 0.30 nm
attempt frequency nu = 3.0e+12 1/s
temperature T = 400 K
thermal energy kB T = 0.03447 eV
s = sigma/(kB T) = 1.7407
E0/(kB T) = 26.11
uniform-barrier D0 = 1.236e-14 cm^2/s
long-time factor D/D0 = 0.2198
long-time D = 2.716e-15 cm^2/s
long-time D = 27.16 angstrom^2/s
initial factor <Gamma>/Gamma0 = 4.549
apparent activation energy = 1.0044 eV
share of <r> from E > E0+sigma = 0.771
probability of negative barrier = 3.7e-51
T=300 K: D/D0=0.0677, D=1.388e-19 cm^2/s
T=400 K: D/D0=0.2198, D=2.716e-15 cm^2/s
T=500 K: D/D0=0.3792, D=8.683e-13 cm^2/s
T=600 K: D/D0=0.5100, D=3.796e-11 cm^2/s
500-600 K line at 400 K / true D = 1.106
field = 1.0 MV/cm
field energy per spacing = 0.0300 eV
f = field energy/(kB T) = 0.8703
low-field mobility = 7.879e-14 cm^2/Vs
drift velocity = 0.8130 nm/s
nonlinear field factor = 1.0319
film thickness = 30 nm
bonds across film = 100
mean zero-field transit time = 1.673e+03 s
relative spread of transit = 0.511
median transit/mean = 0.895
10th percentile/mean = 0.604
90th percentile/mean = 1.484
bonds for 10% spread of mean r = 1970
length of those bonds = 591 nm
3D network edge = 12 wells, samples = 8
3D network D/D0 = 1.477
standard error of 3D D/D0 = 0.023
assumed well-energy width = 0.060 eV
extra factor from well disorder = 0.2198
1D D/D0, barriers cut at +-2 sigma = 0.3484
copper mass = 63.5 u
cosine-barrier frequency = 2.756e+12 1/s
hbar omega at barrier top = 0.01140 eV
tunnelling rate factor = 1.00457
rough breakdown field = 5.0 MV/cm
field/breakdown field = 0.20
no test failed
```
